# Sheet Susceptibility from Reflectance: Bias from Transitions Outside the Measured Range: a numerical check

```python
"""Recover the complex sheet susceptibility chi (nm) of a thin layer from reflectance.

Result under test: a causal, positive oscillator fit can match reflectance and
still be biased by transitions outside the measured window. A known transparent
interval plus positive outside poles removes most of that bias.

Convention exp(-i omega t); sheet polarization = epsilon0*chi*E; k = omega/c;
x = k*Re(chi), y = k*Im(chi); n = substrate index; R, T = reflectance, transmittance.
Contrast = R/R_bare - 1. Energies are in eV and lengths in nm.
Model A: oscillators in the whole window, no outside term.
Model B: no oscillators in the known gap, no outside term.
Model C: as B, with positive poles above the window.
Layer parameters are rough values in the regime of monolayer hBN on CaF2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, nnls
from scipy.special import wofz

HBARC = const.hbar * const.c / const.e * 1e9
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
STEP = 0.02
energy = 4.0 + STEP * np.arange(171)
k = energy / HBARC
index = np.sqrt(1 + 1.04 / (1 - (energy / 15.0) ** 2))
NOISE = 1e-3
RIDGE = 0.03
LINES = ((9.0, 6.10, 0.08), (3.0, 6.65, 0.20))  # height nm, centre eV, sigma eV
BAND = (8.0, 11.0, 16.0, 4.0)                   # start, peak, end eV; height nm
POLES = np.array([9.0, 12.0, 16.0])
BASIS_SIGMA = 0.06
GAP_END = 5.5
all_centres = np.arange(4.0, 7.39, 0.06)
gap_centres = all_centres[all_centres >= GAP_END]


def oscillator(w, centre, sigma, life=0.0):
    """Causal line, of unit height at life=0; life is an added Lorentzian full width."""
    s = np.sqrt(2) * sigma
    return 1j * (wofz((w - centre + 0.5j * life) / s)
                 - wofz((w + centre + 0.5j * life) / s))


def outside(w):
    """Real response below the band, by quadrature of the dispersion integral."""
    w = np.atleast_1d(w)
    start, peak, end, height = BAND
    nodes, weights = np.polynomial.legendre.leggauss(60)
    total = np.zeros(len(w))
    for lo, hi in ((start, peak), (peak, end)):
        t = 0.5 * (hi - lo) * nodes + 0.5 * (hi + lo)
        shape = (t - start) / (peak - start) if lo == start else (end - t) / (end - peak)
        weight = 0.5 * (hi - lo) * weights * height * shape * t
        total += 2 / np.pi * (weight / (t ** 2 - w[:, None] ** 2)).sum(axis=1)
    return total


def true_chi(w, life=0.0):
    return sum(h * oscillator(w, c, s, life) for h, c, s in LINES) + outside(w)


def reflection(chi, n=index):
    return (1 - n + 1j * k * chi) / (1 + n - 1j * k * chi)


def contrast(chi, n=index):
    return abs(reflection(chi, n)) ** 2 / ((n - 1) / (n + 1)) ** 2 - 1


def y_from_R(R, x, n):
    return (1 + R) / (1 - R) + np.sqrt(4 * R / (1 - R) ** 2 - x ** 2) - n


def make_basis(w, centres, poles):
    lines = oscillator(w[:, None], centres[None, :], BASIS_SIGMA)
    if len(poles) == 0:
        return lines
    return np.hstack([lines, 1 / (1 - (w[:, None] / poles[None, :]) ** 2) + 0j])


def fit(target, basis, fixed=0.0, start=None):
    """Nonnegative Gauss-Newton fit of contrast; returns amplitudes, chi, rms."""
    size = basis.shape[1]
    bare = ((index - 1) / (index + 1)) ** 2
    ridge = RIDGE * np.eye(size)
    if start is None:
        root = np.sqrt(bare * np.maximum(1 + target, 1e-6))
        guess = ((1 + root) / (1 - root) - index) / k
        a = nnls(np.vstack([100 * basis.imag, ridge]),
                 np.concatenate([100 * guess, np.zeros(size)]), maxiter=10000)[0]
    else:
        a = start.copy()

    def cost(v):
        misfit = (target - contrast(basis @ v + fixed)) / NOISE
        return misfit @ misfit + RIDGE ** 2 * (v @ v)

    for _ in range(25):
        chi = basis @ a + fixed
        r = reflection(chi)
        slope = 2j * k / (1 + index - 1j * k * chi) ** 2
        jac = 2 * ((r.conj() * slope)[:, None] * basis).real / bare[:, None] / NOISE
        rhs = (target - contrast(chi)) / NOISE + jac @ a
        new = nnls(np.vstack([jac, ridge]),
                   np.concatenate([rhs, np.zeros(size)]), maxiter=10000)[0]
        step, scale, old = new - a, 1.0, cost(a)
        while cost(a + scale * step) > old * (1 + 1e-12) + 1e-12 and scale > 1e-4:
            scale *= 0.5
        if scale <= 1e-4:
            break
        a = a + scale * step
        if np.max(abs(scale * step)) < 1e-5:
            break
    chi = basis @ a + fixed
    return a, chi, np.sqrt(np.mean((target - contrast(chi)) ** 2))


def slab(chi, d):
    """Reflection and transmission of a finite slab with the same sheet response."""
    N = np.sqrt(1 + chi / d + 0j)
    phase = np.exp(1j * k * N * d)
    r1, r2 = (1 - N) / (1 + N), (N - index) / (N + index)
    den = 1 + r1 * r2 * phase ** 2
    return (r1 + r2 * phase ** 2) / den, 4 * N * phase / ((1 + N) * (N + index) * den)


def at(ev):
    return int(np.argmin(abs(energy - ev)))


chi0 = true_chi(energy)
b = outside(energy)
R0 = abs(reflection(chi0)) ** 2
x0, y0 = k * chi0.real, k * chi0.imag
i5, i7 = at(5.0), at(7.0)

# The sheet law must be the thin limit of an ordinary dielectric slab.
slab_error = []
for d in (3.3e-3, 3.3e-4):
    rs, ts = slab(chi0, d)
    slab_error.append(np.max(abs(abs(rs) ** 2 / R0 - 1)))
assert slab_error[1] < 0.2 * slab_error[0] and slab_error[1] < 1e-3
Rs, Ts = abs(rs) ** 2, index * abs(ts) ** 2
assert np.allclose(index * (1 - Rs - Ts) / Ts, y0, atol=1e-4)

# Circle inversion, its slope, and the passivity bound.
assert np.all((index + y0) ** 2 > 1 + x0 ** 2)
assert np.allclose(y_from_R(R0, x0, index), y0, atol=1e-10)
for ev in (5.9, 6.0, 6.3):
    i, h = at(ev), 1e-5
    n = index[i]

    def solve_y(x):
        return brentq(lambda y: ((n - 1 + y) ** 2 + x ** 2)
                      / ((n + 1 + y) ** 2 + x ** 2) - R0[i],
                      y0[i] - 1e-3, y0[i] + 1e-3, xtol=1e-14)

    numeric = (solve_y(x0[i] + h) - solve_y(x0[i] - h)) / (2 * h)
    p = n + y0[i]
    assert np.isclose(numeric, -2 * p * x0[i] / (p ** 2 - x0[i] ** 2 - 1),
                      rtol=1e-3, atol=1e-6)
bound = np.sqrt(np.maximum((R0 * (index + 1) ** 2 - (index - 1) ** 2) / (1 - R0), 0))
assert np.all(abs(x0) <= bound + 1e-8)
assert np.allclose(x0[energy < 5.3], bound[energy < 5.3], atol=1e-5)

# The real part of an oscillator must follow from its absorption.
for ev in (5.4, 5.97, 6.13):
    integral = quad(lambda t: t * oscillator(t, 6.1, 0.08).imag / (t + ev),
                    5.3, 6.9, weight="cauchy", wvar=ev, limit=200)[0]
    assert abs(2 / np.pi * integral - oscillator(ev, 6.1, 0.08).real) < 1e-6
b_static = outside(0.0)[0]
assert np.all(b >= b_static)
assert np.all(b <= b_static / (1 - (energy / BAND[0]) ** 2))

# Noise-free recovery with the three models.
setups = {"A": (all_centres, []), "B": (gap_centres, []), "C": (gap_centres, POLES)}
bases = {name: make_basis(energy, *setup) for name, setup in setups.items()}
clean = {name: fit(contrast(chi0), basis) for name, basis in bases.items()}
real_error = {m: np.sqrt(np.mean((clean[m][1].real - chi0.real) ** 2)) for m in clean}
assert real_error["C"] < 0.2 * real_error["A"]
assert clean["B"][2] > 3 * clean["C"][2]
gap = (energy > 4.5) & (energy < 5.3)
false_fit = np.mean((clean["A"][1].imag - chi0.imag)[gap])
false_law = np.mean(((y_from_R(R0, x0 - k * b, index) - y0) / k)[gap])
assert false_law > 0 and abs(false_fit / false_law - 1) < 0.25

fine = np.arange(6.0, 6.2, 0.0002)
true_peak = fine[np.argmax(true_chi(fine).imag)]
shift = {m: 1e3 * (fine[np.argmax((make_basis(fine, *setups[m]) @ clean[m][0]).imag)]
                  - true_peak) for m in ("A", "C")}
assert shift["A"] < -1 and abs(shift["C"]) < 1

# Impose a chosen fraction of the true outside response, with free absorption.
scan = {f: fit(contrast(chi0), bases["A"], fixed=f * b)[2] for f in (0.0, 0.6, 1.0, 1.4)}
assert scan[0.6] < 0.3 * scan[1.4]

# Repeated noise separates systematic bias from random scatter.
rng = np.random.default_rng(7)
samples = {m: [] for m in bases}
for _ in range(8):
    noisy = contrast(chi0) + NOISE * rng.standard_normal(len(energy))
    for m in bases:
        _, chi, rms = fit(noisy, bases[m], start=clean[m][0])
        samples[m].append((chi[i5].real - chi0[i5].real,
                           chi[i7].real - chi0[i7].real, rms / NOISE))
mean = {m: np.mean(samples[m], axis=0) for m in samples}
spread = {m: np.std(samples[m], axis=0, ddof=1) for m in samples}
assert abs(mean["A"][0]) > 5 * spread["A"][0]
assert abs(mean["C"][0]) < 0.1 * abs(mean["A"][0])
assert mean["B"][2] > 2 * mean["C"][2]

# Count noninteracting layers by their integrated absorption.
area = STEP * np.sum(chi0.imag)
counts = {}
for layers in (1, 2, 3):
    for m in ("A", "C"):
        chi = clean[m][1] if layers == 1 else fit(contrast(layers * chi0), bases[m])[1]
        counts[m, layers] = STEP * np.sum(chi.imag) / area
    assert abs(counts["C", layers] / layers - 1) < 0.03

# Refit spectra containing effects absent from the model.
bare = ((index - 1) / (index + 1)) ** 2
den2 = abs(1 + index - 1j * k * chi0) ** 2
T0 = 4 * index / den2
R_inside = abs(index - 1 + 1j * k * chi0) ** 2 / den2
with_back = R0 + T0 ** 2 * bare / (1 - bare * R_inside)
bare_back = bare + (1 - bare) ** 2 * bare / (1 - bare ** 2)
angle = np.deg2rad(10.0)
c1, c2 = np.cos(angle), np.sqrt(1 - (np.sin(angle) / index) ** 2)
oblique, oblique_bare = 0.0, 0.0
for Y1, Y2 in ((c1, index * c2), (1 / c1, index / c2)):
    oblique = oblique + abs((Y1 - Y2 + 1j * k * chi0) / (Y1 + Y2 - 1j * k * chi0)) ** 2
    oblique_bare = oblique_bare + ((Y1 - Y2) / (Y1 + Y2)) ** 2
chi_life = true_chi(energy, 0.02)
cases = {
    "slab thickness 0.33 nm": (abs(slab(chi0, 0.33)[0]) ** 2 / bare - 1, chi0),
    "substrate index higher by 0.01": (contrast(chi0, index + 0.01), chi0),
    "lifetime width 0.02 eV": (contrast(chi_life), chi_life),
    "unpolarized incidence at 10 degrees": (oblique / oblique_bare - 1, chi0),
    "back-face reflection": (with_back / bare_back - 1, chi0)}
neglected = {}
for name, (data, reference) in cases.items():
    chi = fit(data, bases["C"], start=clean["C"][0])[1]
    neglected[name] = (chi[i5].real - reference[i5].real,
                       100 * (np.sum(chi.imag) / np.sum(reference.imag) - 1))
phonon = -0.65 * (0.17 / 5.0) ** 2

print(f"window: {energy[0]:.1f} to {energy[-1]:.1f} eV, {len(energy)} points")
print(f"wavelengths: {2*np.pi*HBARC/energy[0]:.0f} to {2*np.pi*HBARC/energy[-1]:.0f} nm")
print(f"substrate index at window ends: {index[0]:.3f}, {index[-1]:.3f}")
for number, (height, centre, sigma) in enumerate(LINES, 1):
    print(f"line {number}: height {height:.1f} nm, centre {centre:.2f} eV, sigma {sigma:.2f} eV")
print(f"outside band: start, peak, end {BAND[:3]} eV; height {BAND[3]:.1f} nm")
print(f"basis sigma {BASIS_SIGMA:.2f} eV; known gap below {GAP_END:.1f} eV; poles {POLES} eV")
print(f"contrast noise {NOISE:.4f}; ridge {RIDGE:.2f} per nm")
print(f"outside Re chi at 0, 5, 7 eV: {b_static:.3f}, {b[i5]:.3f}, {b[i7]:.3f} nm")
print(f"contrast at 5.0 and 6.1 eV: {contrast(chi0)[i5]:.5f}, {contrast(chi0)[at(6.1)]:.4f}")
print(f"passivity bound on |Re chi| at 5 eV: {bound[i5]/k[i5]:.3f} nm")
for ev in (5.0, 6.1, 7.0):
    i = at(ev)
    values = [chi0[i], clean["A"][1][i], clean["C"][1][i]]
    print(f"chi at {ev:.1f} eV, true / A / C: "
          + " / ".join(f"{v.real:.3f}{v.imag:+.3f}i" for v in values) + " nm")
for m in clean:
    print(f"model {m}, no noise: rms Re chi error {real_error[m]:.4f} nm, "
          f"rms contrast misfit {clean[m][2]:.2e}")
print(f"false gap Im chi in A, fit / local law: {false_fit:.4f} / {false_law:.4f} nm")
print(f"exciton peak shift, A / C: {shift['A']:.2f} / {shift['C']:.2f} meV")
static_true = true_chi(np.array([0.0]))[0].real
for m in ("A", "C"):
    value = (make_basis(np.array([0.0]), *setups[m]) @ clean[m][0])[0].real
    print(f"static chi, model {m}: {value:.3f} nm = {value/BOHR_NM:.2f} bohr")
print(f"static chi, true: {static_true:.3f} nm = {static_true/BOHR_NM:.2f} bohr")
for fraction, rms in scan.items():
    print(f"imposed outside fraction {fraction:.1f}: rms contrast misfit {rms:.2e}")
for m in mean:
    print(f"model {m}, 8 noisy spectra: Re chi bias at 5 eV {mean[m][0]:.3f} nm, "
          f"scatter {spread[m][0]:.3f} nm")
    print(f"model {m}, noisy: bias at 7 eV {mean[m][1]:.3f} nm, scatter "
          f"{spread[m][1]:.3f} nm, rms misfit/noise {mean[m][2]:.2f}")
for layers in (1, 2, 3):
    print(f"{layers} layer(s), apparent number A / C: "
          f"{counts['A', layers]:.3f} / {counts['C', layers]:.3f}")
for name, (error, area_error) in neglected.items():
    print(f"{name}: C error in Re chi at 5 eV {error:+.3f} nm, area {area_error:+.2f} %")
print(f"phonon part of Re chi at 5 eV (0.65 nm static, 0.17 eV): {phonon:.5f} nm")
print("done: every assertion held")
```

Running it gives:

```
window: 4.0 to 7.4 eV, 171 points
wavelengths: 310 to 168 nm
substrate index at window ends: 1.456, 1.541
line 1: height 9.0 nm, centre 6.10 eV, sigma 0.08 eV
line 2: height 3.0 nm, centre 6.65 eV, sigma 0.20 eV
outside band: start, peak, end (8.0, 11.0, 16.0) eV; height 4.0 nm
basis sigma 0.06 eV; known gap below 5.5 eV; poles [ 9. 12. 16.] eV
contrast noise 0.0010; ridge 0.03 per nm
outside Re chi at 0, 5, 7 eV: 0.891, 1.124, 1.545 nm
contrast at 5.0 and 6.1 eV: 0.01146, 0.9898
passivity bound on |Re chi| at 5 eV: 2.036 nm
chi at 5.0 eV, true / A / C: 2.036+0.000i / 0.984+0.101i / 2.036+0.000i nm
chi at 6.1 eV, true / A / C: 2.443+9.068i / 0.305+9.218i / 2.438+9.070i nm
chi at 7.0 eV, true / A / C: -0.708+0.649i / -2.247+0.470i / -0.716+0.648i nm
model A, no noise: rms Re chi error 1.3292 nm, rms contrast misfit 8.81e-04
model B, no noise: rms Re chi error 1.3125 nm, rms contrast misfit 5.31e-03
model C, no noise: rms Re chi error 0.0047 nm, rms contrast misfit 2.31e-05
false gap Im chi in A, fit / local law: 0.0964 / 0.1006 nm
exciton peak shift, A / C: -6.60 / 0.00 meV
static chi, model A: 0.362 nm = 6.83 bohr
static chi, model C: 1.226 nm = 23.16 bohr
static chi, true: 1.223 nm = 23.12 bohr
imposed outside fraction 0.0: rms contrast misfit 8.81e-04
imposed outside fraction 0.6: rms contrast misfit 5.83e-05
imposed outside fraction 1.0: rms contrast misfit 2.37e-05
imposed outside fraction 1.4: rms contrast misfit 4.71e-03
model A, 8 noisy spectra: Re chi bias at 5 eV -1.055 nm, scatter 0.006 nm
model A, noisy: bias at 7 eV -1.540 nm, scatter 0.005 nm, rms misfit/noise 1.23
model B, 8 noisy spectra: Re chi bias at 5 eV -1.064 nm, scatter 0.001 nm
model B, noisy: bias at 7 eV -1.525 nm, scatter 0.004 nm, rms misfit/noise 5.38
model C, 8 noisy spectra: Re chi bias at 5 eV -0.007 nm, scatter 0.012 nm
model C, noisy: bias at 7 eV -0.076 nm, scatter 0.087 nm, rms misfit/noise 0.87
1 layer(s), apparent number A / C: 1.066 / 1.000
2 layer(s), apparent number A / C: 2.247 / 2.000
3 layer(s), apparent number A / C: 3.521 / 3.000
slab thickness 0.33 nm: C error in Re chi at 5 eV -0.204 nm, area -0.06 %
substrate index higher by 0.01: C error in Re chi at 5 eV -0.044 nm, area -2.38 %
lifetime width 0.02 eV: C error in Re chi at 5 eV +0.054 nm, area -0.86 %
unpolarized incidence at 10 degrees: C error in Re chi at 5 eV -0.001 nm, area -0.02 %
back-face reflection: C error in Re chi at 5 eV -0.664 nm, area -64.05 %
phonon part of Re chi at 5 eV (0.65 nm static, 0.17 eV): -0.00075 nm
done: every assertion held
```
